# Anharmonic lowering of the O-H/O-D frequency ratio for a Morse bond: verification in Python

```python
# Result under test: for a Morse bond V(x) = D (1 - exp(-a x))^2 between a freely
# recoiling oxygen and H or D, the ratio of the 0->1 transitions is
#     r = rho (1 - 2 xH) / (1 - 2 xH / rho)  <  rho = sqrt(muD / muH),
# where mu is the reduced mass and xH = hbar a / (2 sqrt(2 muH D)) is the
# anharmonicity constant of O-H.  The condition is xH < 1/3 (v = 1 bound).
# Independent road: grid diagonalization of the Schroedinger equation.
# Working units: eV, nm, and cm^-1 for transitions.
import numpy as np
from scipy import constants as sc

EV_PER_CM = sc.h * sc.c * 100 / sc.e
U = sc.atomic_mass
m_H = (sc.m_p + sc.m_e) / U
m_D = (sc.physical_constants["deuteron mass"][0] + sc.m_e) / U
m_O = 15.9949                       # oxygen-16, input datum in u


def reduced(m):
    return m * m_O / (m + m_O)


def kinetic_factor(mass_u):
    """hbar^2 / (2 mass) in eV nm^2."""
    return sc.hbar**2 / (2 * mass_u * U) / sc.e * 1e18


def solve(t, grid, potential):
    """Eigenpairs of -t d^2/dx^2 + V on a uniform grid (sinc basis)."""
    n = len(grid)
    step = grid[1] - grid[0]
    diff = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2)
    return np.linalg.eigh(t / step**2 * kin + np.diag(potential))


def ratio_formula(rho, x):
    return rho * (1 - 2 * x) / (1 - 2 * x / rho)


def x_from_ratio(rho, r):
    return (rho - r) / (2 * (rho - r / rho))


# ---------------- example: formulas ----------------
D, a = 4.5, 22.0                    # eV, 1/nm
mu_H, mu_D = reduced(m_H), reduced(m_D)
rho = np.sqrt(mu_D / mu_H)
k = 2 * D * a**2                    # eV/nm^2


def morse_constants(mass):
    t = kinetic_factor(mass)
    we = 2 * a * np.sqrt(D * t) / EV_PER_CM
    wexe = a**2 * t / EV_PER_CM
    return we, wexe


we_H, wexe_H = morse_constants(mu_H)
we_D, wexe_D = morse_constants(mu_D)
x_H, x_D = wexe_H / we_H, wexe_D / we_D
r_formula = ratio_formula(rho, x_H)

# ---------------- example: grid solution ----------------
grid = np.linspace(-0.06, 0.20, 261)
morse = D * (1 - np.exp(-a * grid))**2


def fundamental(mass, potential):
    e = solve(kinetic_factor(mass), grid, potential)[0]
    return (e[1] - e[0]) / EV_PER_CM


spread, levels = {}, {}
for name, mass in (("H", mu_H), ("D", mu_D)):
    e, vec = solve(kinetic_factor(mass), grid, morse)
    levels[name] = e[:3] / EV_PER_CM
    p = vec[:, 0]**2
    mean = p @ grid
    spread[name] = np.sqrt(p @ (grid - mean)**2) * 1000   # pm
nu_H = levels["H"][1] - levels["H"][0]
nu_D = levels["D"][1] - levels["D"][0]
r_grid = nu_H / nu_D
for name, we, wexe in (("H", we_H, wexe_H), ("D", we_D, wexe_D)):
    n = np.arange(3) + 0.5
    assert np.allclose(levels[name], we * n - wexe * n**2, atol=1e-3)
assert abs(r_grid - r_formula) < 1e-6
assert r_grid < rho
assert spread["H"] > spread["D"]
assert abs(spread["H"] / (1000 * np.sqrt(x_H) / a) - 1) < 0.04

# anharmonicity from the overtone agrees with that read from the isotope ratio
overtone_H = levels["H"][2] - levels["H"][0]
two_wexe = 2 * nu_H - overtone_H
x_overtone = 0.5 * two_wexe / (nu_H + two_wexe)
assert abs(x_overtone - x_from_ratio(rho, r_grid)) < 1e-5

# ---------------- strong anharmonicity and the binding condition ----------------
y = np.linspace(-2, 20, 320)


def scaled_levels(lam):
    return solve(1.0, y, lam**2 * (1 - np.exp(-y))**2)[0]


scan = []
for lam in (3.0, 6.0, 15.0):
    eh, ed = scaled_levels(lam), scaled_levels(rho * lam)
    r_num = rho**2 * (eh[1] - eh[0]) / (ed[1] - ed[0])
    assert abs(r_num - ratio_formula(rho, 1 / (2 * lam))) < 1e-5
    scan.append((1 / (2 * lam), r_num))
assert scan[0][1] < scan[1][1] < scan[2][1] < rho
assert scaled_levels(1.4)[1] > 1.4**2       # v = 1 not bound, x > 1/3
assert scaled_levels(1.8)[1] < 1.8**2       # v = 1 bound, x < 1/3

# ---------------- cubic and quartic parts by explicit oscillator sums ----------------
size = 14
b = np.diag(np.sqrt(np.arange(1, size)), 1)
Q = b + b.T
Q3 = Q @ Q @ Q
Q4 = Q3 @ Q


def second_order(n):
    return -sum((Q3[j, n] / 4)**2 / (j - n) for j in range(size) if j != n)


cubic = second_order(1) - second_order(0)            # in units of x_e * hbar w_e
quartic = 7 / 48 * (Q4[1, 1] - Q4[0, 0])
assert abs(cubic + 15 / 4) < 1e-10 and abs(quartic - 7 / 4) < 1e-10
assert abs(cubic + quartic - (nu_H - we_H) / wexe_H) < 1e-4
quartic_only = k / 2 * grid**2 + 7 / 12 * D * (a * grid)**4
r_quartic = fundamental(mu_H, quartic_only) / fundamental(mu_D, quartic_only)
assert r_quartic > rho

# ---------------- oxygen held by the lattice, or clamped ----------------
def chain_modes(m, lattice_cm):
    """Harmonic modes (cm^-1) of wall-spring-O-spring-H."""
    k_si = k * sc.e * 1e18
    K_si = m_O * U * (2 * np.pi * sc.c * 100 * lattice_cm)**2
    off = -k_si / np.sqrt(m * m_O)
    dyn = np.array([[(k_si + K_si) / m_O, off], [off, k_si / m]]) / U
    return np.sqrt(np.linalg.eigvalsh(dyn)) / (2 * np.pi * sc.c * 100)


w_lat = 400.0
held_H, held_D = chain_modes(m_H, w_lat)[1], chain_modes(m_D, w_lat)[1]
for held, we, m in ((held_H, we_H, m_H), (held_D, we_D, m_D)):
    first_order = w_lat**2 * m / (m + m_O)
    assert abs((held**2 - we**2) / first_order - 1) < 0.05
d_lattice = held_H / held_D - rho
rho_clamped = np.sqrt(m_D / m_H)
stiff = chain_modes(m_H, 1e6)[0] / chain_modes(m_D, 1e6)[0]
assert abs(stiff - rho_clamped) < 1e-4
r_clamped = fundamental(m_H, morse) / fundamental(m_D, morse)
assert rho < r_clamped < rho_clamped

# ---------------- bending modes, temperature, steady pull ----------------
# "Adiabatic bends": the bend energy follows the bond length at once, although the
# bend is the slower motion.  This overstates the bend effect: at 0 K, coupled motion
# of stretch and bends gives shifts of about -13.9 and -7.3 cm^-1 for O-H and O-D,
# a ratio change of about -0.0016, and a correspondingly smaller error in x_H.
r0, bend_H, T, pull = 0.097, 800.0, 300.0, 5.0
bend_D = bend_H / rho
kT_cm = sc.k * T / sc.e / EV_PER_CM


def with_bends(mass, bend, factor):
    extra = factor * bend * EV_PER_CM * r0 / (r0 + grid)
    return fundamental(mass, morse + extra)


bent_H, bent_D = with_bends(mu_H, bend_H, 1), with_bends(mu_D, bend_D, 1)
r_bend = bent_H / bent_D
warm_H = with_bends(mu_H, bend_H, 1 / np.tanh(bend_H / (2 * kT_cm)))
warm_D = with_bends(mu_D, bend_D, 1 / np.tanh(bend_D / (2 * kT_cm)))
r_warm = warm_H / warm_D
pulled_H = fundamental(mu_H, morse - pull * grid)
pulled_D = fundamental(mu_D, morse - pull * grid)
r_pull = pulled_H / pulled_D
drop = rho - r_grid
for change in (d_lattice, r_bend - r_grid, r_warm - r_grid, r_pull - r_grid):
    assert abs(change) < 0.5 * drop

# ---------------- printed numbers ----------------
print(f"Well depth D = {D:.1f} eV")
print(f"Range parameter a = {a:.1f} nm^-1")
print(f"Force constant k = {k:.0f} eV/nm^2")
print(f"Masses H, D, O = {m_H:.5f}, {m_D:.5f}, {m_O:.4f} u")
print(f"Reduced masses O-H, O-D = {mu_H:.5f}, {mu_D:.5f} u")
print(f"Harmonic ratio rho, free oxygen = {rho:.5f}")
print(f"lambda for O-H, O-D = {1/(2*x_H):.3f}, {1/(2*x_D):.3f}")
print(f"Harmonic wavenumber O-H, O-D = {we_H:.1f}, {we_D:.1f} cm^-1")
print(f"we*xe for O-H, O-D = {wexe_H:.2f}, {wexe_D:.2f} cm^-1")
print(f"Anharmonicity x_H, x_D = {x_H:.5f}, {x_D:.5f}")
print(f"Fundamental O-H, grid = {nu_H:.1f} cm^-1")
print(f"Fundamental O-D, grid = {nu_D:.1f} cm^-1")
print(f"Fundamental O-H = {nu_H*EV_PER_CM:.4f} eV")
print(f"Fundamental O-D = {nu_D*EV_PER_CM:.4f} eV")
print(f"Ratio r, formula = {r_formula:.5f}")
print(f"Ratio r, grid = {r_grid:.5f}")
print(f"Deficit rho - r = {drop:.5f}")
print(f"O-H overtone 0->2, grid = {overtone_H:.1f} cm^-1")
print(f"x_H from overtone = {x_overtone:.5f}")
print(f"x_H from isotope ratio = {x_from_ratio(rho, r_grid):.5f}")
print(f"Ground-state spread H, D = {spread['H']:.2f}, {spread['D']:.2f} pm")
for xs, rs in scan:
    print(f"Scan: x_H = {xs:.4f}, grid ratio = {rs:.4f}")
print(f"Cubic shift / (we*xe) = {cubic:.3f}")
print(f"Quartic shift / (we*xe) = {quartic:.3f}")
print(f"Ratio with quartic term only = {r_quartic:.5f}")
print(f"Clamped oxygen, harmonic ratio = {rho_clamped:.5f}")
print(f"Clamped oxygen, Morse ratio = {r_clamped:.5f}")
print(f"Oxygen lattice wavenumber (rough) = {w_lat:.0f} cm^-1")
print(f"Lattice shift O-H, O-D = {held_H-we_H:.2f}, {held_D-we_D:.2f} cm^-1")
print(f"Ratio change, lattice spring = {d_lattice:+.5f}")
print(f"Bond length (rough) = {r0:.3f} nm")
print(f"Bend wavenumber O-H, O-D (rough) = {bend_H:.0f}, {bend_D:.0f} cm^-1")
print(f"Bend shift O-H, O-D (adiabatic bends, overestimate) = {bent_H-nu_H:.1f}, {bent_D-nu_D:.1f} cm^-1")
print(f"Ratio change, adiabatic bends at 0 K = {r_bend-r_grid:+.5f}")
print(f"Ratio change, adiabatic bends at {T:.0f} K = {r_warm-r_grid:+.5f}")
print(f"x_H misread from ratio with adiabatic 0 K bends = {x_from_ratio(rho, r_bend):.5f}")
print(f"Steady pull (rough) = {pull:.1f} eV/nm")
print(f"Pull shift O-H, O-D = {pulled_H-nu_H:.1f}, {pulled_D-nu_D:.1f} cm^-1")
print(f"Ratio change, steady pull = {r_pull-r_grid:+.5f}")
print(f"Boltzmann factor of O-D v=1 at {T:.0f} K = {np.exp(-nu_D/kT_cm):.1e}")
print("OK")
```

It prints:

```
Well depth D = 4.5 eV
Range parameter a = 22.0 nm^-1
Force constant k = 4356 eV/nm^2
Masses H, D, O = 1.00783, 2.01410, 15.9949 u
Reduced masses O-H, O-D = 0.94809, 1.78885 u
Harmonic ratio rho, free oxygen = 1.37361
lambda for O-H, O-D = 20.536, 28.209
Harmonic wavenumber O-H, O-D = 3534.7, 2573.3 cm^-1
we*xe for O-H, O-D = 86.06, 45.61 cm^-1
Anharmonicity x_H, x_D = 0.02435, 0.01772
Fundamental O-H, grid = 3362.6 cm^-1
Fundamental O-D, grid = 2482.1 cm^-1
Fundamental O-H = 0.4169 eV
Fundamental O-D = 0.3077 eV
Ratio r, formula = 1.35475
Ratio r, grid = 1.35475
Deficit rho - r = 0.01886
O-H overtone 0->2, grid = 6553.0 cm^-1
x_H from overtone = 0.02435
x_H from isotope ratio = 0.02435
Ground-state spread H, D = 7.23, 6.13 pm
Scan: x_H = 0.1667, grid ratio = 1.2092
Scan: x_H = 0.0833, grid ratio = 1.3027
Scan: x_H = 0.0333, grid ratio = 1.3474
Cubic shift / (we*xe) = -3.750
Quartic shift / (we*xe) = 1.750
Ratio with quartic term only = 1.38721
Clamped oxygen, harmonic ratio = 1.41367
Clamped oxygen, Morse ratio = 1.39346
Oxygen lattice wavenumber (rough) = 400 cm^-1
Lattice shift O-H, O-D = 1.36, 3.55 cm^-1
Ratio change, lattice spring = -0.00137
Bond length (rough) = 0.097 nm
Bend wavenumber O-H, O-D (rough) = 800, 582 cm^-1
Bend shift O-H, O-D (adiabatic bends, overestimate) = -19.2, -10.1 cm^-1
Ratio change, adiabatic bends at 0 K = -0.00223
Ratio change, adiabatic bends at 300 K = -0.00184
x_H misread from ratio with adiabatic 0 K bends = 0.02711
Steady pull (rough) = 5.0 eV/nm
Pull shift O-H, O-D = -146.7, -104.9 cm^-1
Ratio change, steady pull = -0.00191
Boltzmann factor of O-D v=1 at 300 K = 6.8e-06
OK
```
